# The Dutta-Horn relation for thermally activated fluctuators, with its error

## Part II. Limits, extensions and a worked example

### Symbols and results carried over

A fluctuator with barrier \(E\) relaxes in \(\tau=\tau_0e^{E/\theta}\), with \(\theta=k_BT\). \(F(E)\) is the variance per unit barrier energy, and \(S\) is the one-sided spectrum per hertz at \(\omega=2\pi f\). The probed barrier is \(E_\omega=-\theta\ln(\omega\tau_0)\). Write \(\Lambda=|\ln(\omega\tau_0)|\), so that \(E_\omega=\theta\Lambda\). Part I showed that
\[
S=\frac{2\pi\theta}{\omega}G(E_\omega,\theta),\qquad G(E,\theta)=\frac1\pi\int F(E+\theta x)\,\mathrm{sech}\,x\,dx .
\]
With \(\gamma=-\partial\ln S/\partial\ln\omega\), the Dutta-Horn exponent and its error are
\[
\gamma_{DH}=1+\frac1\Lambda\left[\frac{\partial\ln S}{\partial\ln T}-1\right],\qquad
\gamma_{DH}-\gamma=\frac R\Lambda,\qquad
R=\left.\frac{\partial\ln G}{\partial\ln\theta}\right|_{E}\approx\frac{\pi^2}{4}\theta^2\frac{F''}{F}.
\]
The second and fourth moments of the window are \(\pi^2/4\) and \(5\pi^4/16\). Also, \(\int e^{ax}\,\mathrm{sech}\,x\,dx=\pi/\cos(\pi a/2)\) for \(|a|<1\).

### Remarks on the remainder

**An estimate from the data.** To leading order \(\gamma-1=\theta(\ln F)'\) at \(E_\omega\). Differentiate at fixed temperature, using \(\partial E_\omega/\partial\ln\omega=-\theta\), to get \(\partial\gamma/\partial\ln\omega=-\theta^2(\ln F)''\). Since \(F''/F=(\ln F)''+[(\ln F)']^2\),
\[
R\approx\frac{\pi^2}{4}\left[(\gamma-1)^2-\frac{\partial\gamma}{\partial\ln\omega}\right].
\]
The leading error can therefore be estimated from the spectrum at one temperature.

**Exponential distribution.** Let \(F\propto e^{aE}\) with \(|a|\theta<1\). The generating integral gives \(G\propto e^{aE}/\cos z\) with \(z=\pi a\theta/2\). Hence
\[
\gamma=1+a\theta,\qquad R=-\frac{\partial\ln\cos z}{\partial\ln\theta}=z\tan z .
\]
The spectrum is a pure power law, yet the relation is not exact. As \(|a|\theta\to1\), \(R\) diverges: the tail of the window no longer suppresses distant barriers, and the noise ceases to measure \(F\) near \(E_\omega\).

**One fluctuator.** The definition of \(R\) through \(G\) needs no smooth \(F\). For a single barrier \(E_1\), \(G\propto\theta^{-1}\mathrm{sech}\,x_1\) with \(x_1=(E_1-E_\omega)/\theta\). At fixed \(E_\omega\), \(\partial x_1/\partial\ln\theta=-x_1\), so
\[
\gamma=1+\tanh x_1,\qquad R=x_1\tanh x_1-1 .
\]
Near \(x_1=0\) the error is only about \(-1/\Lambda\), although the spectrum is a single Lorentzian. Agreement with the relation is therefore no proof that \(F\) is smooth.

**Without activation.** If the relaxation times do not depend on temperature and \(S=h(\omega)k(T)\), the two slopes are unrelated. The relation can then hold only by coincidence.

### Variance that depends on temperature

**Proposition 1.** If the variance density is \(c(T)F(E)\) and \(b=d\ln c/d\ln T\), the relation becomes
\[
\gamma\approx1-\frac{1}{\ln(\omega\tau_0)}\left[\frac{\partial\ln S}{\partial\ln T}-1-b\right],
\]
with the same remainder as before.

*Proof.* The factor \(c(T)\) leaves \(\gamma\) unchanged and adds \(b\) to the temperature slope. Subtracting \(b\) restores the case of the theorem. \(\blacksquare\)

If \(b\) is ignored, \(\gamma_{DH}\) is too large by \(b/\Lambda\). One possible cause of such a factor is wells of unequal depth.

**Proposition 2.** If the energy difference \(\Delta\) between the wells is distributed uniformly, independently of \(E\), over a range that extends many \(\theta\) to both sides of zero, then \(b=1\).

*Proof.* Measure \(E\) from the mean energy of the two wells. The escape rates are \(\nu e^{-(E\mp\Delta/2)/\theta}\), and their sum is \(2\nu e^{-E/\theta}\cosh y\) with \(y=\Delta/2\theta\). So \(\tau=\tau_0e^{E/\theta}/\cosh y\), with \(\tau_0=1/2\nu\). The occupations are \(e^{\pm y}/(2\cosh y)\), and their product is \(1/(4\cosh^2y)\). The variance is thus \(\mathrm{sech}^2y\) times that of equal wells.

Let \(P\) be the constant density in \(\Delta\), and let \(x=\ln\omega\tau\). Then \(E=E_\omega+\theta(x+\ln\cosh y)\). With \(d\Delta=2\theta\,dy\),
\[
S=\frac{2\theta}{\omega}\,2\theta P\int dy\,\mathrm{sech}^2y\int dx\,\mathrm{sech}\,x\;F\big(E_\omega+\theta(x+\ln\cosh y)\big).
\]
Since \(\int\mathrm{sech}^2y\,dy=2\), this is \(4\theta P\) times a spectrum of the original form. The window is now that of the variable \(x+\ln\cosh y\), whose distribution does not depend on temperature. The prefactor is proportional to \(T\), so \(b=1\). \(\blacksquare\)

The new window is off centre by the mean of \(\ln\cosh y\). Integration by parts gives
\[
\int_0^Y\mathrm{sech}^2y\,\ln\cosh y\,dy=\tanh Y\ln\cosh Y-\int_0^Y\tanh^2y\,dy .
\]
The last integral is \(Y-\tanh Y\), and \(\ln\cosh Y\to Y-\ln2\), so the limit is \(1-\ln2=0.31\). The weight \(\mathrm{sech}^2y\) has unit area on the half line, so this is the mean. It acts as a reduction of \(\tau_0\) by the factor \(e^{-0.31}\), which changes \(\Lambda\) by about 1 percent when \(\Lambda=28\).

### Spread of the attempt time

**Proposition 3.** Let \(\tau=\tau_0e^ue^{E/\theta}\), where \(u\) has zero mean and is independent of \(E\) and \(T\). Then to leading order
\[
R\approx\left(\frac{\pi^2}{4}+\mathrm{var}\,u\right)\theta^2\frac{F''}{F}.
\]

*Proof.* Now \(E=E_\omega+\theta(x-u)\), so the window is the distribution of \(x-u\). The two parts are independent and have zero mean, and their variances add. The expansion in the theorem then holds with the larger variance. \(\blacksquare\)

A nonzero mean of \(u\) redefines \(\tau_0\). In an oxide, \(u\) can come from tunnelling: a carrier reaches a trap at depth \(d\) with a rate proportional to \(e^{-2\kappa d}\), where \(\kappa=\sqrt{2m\phi}\) in atomic units for mass \(m\) and barrier \(\phi\). Traps spread evenly over a depth \(D\) spread \(u\) evenly over \(2\kappa D\), and the variance is \((2\kappa D)^2/12\).

### A finite number of fluctuators

**Proposition 4.** Let \(n\) equal fluctuators per unit energy have random, independent barriers with uniform density, and let \(n\theta\gg1\). The standard deviations between nominally identical devices are
\[
\sigma(\gamma)=\frac1\pi\sqrt{\frac{2}{3n\theta}},\qquad
\sigma(\gamma_{DH}-\gamma)=\frac{1}{\pi\Lambda}\sqrt{\frac{\pi^2/18+2/3}{n\theta}} .
\]

*Proof.* Summing the result for one fluctuator over all barriers, with weights \(\mathrm{sech}\,x_i\), gives
\[
\gamma-1=\frac{\sum\tanh x_i\,\mathrm{sech}\,x_i}{\sum\mathrm{sech}\,x_i},\qquad
R=\frac{\sum(x_i\tanh x_i-1)\,\mathrm{sech}\,x_i}{\sum\mathrm{sech}\,x_i}.
\]
The denominator has the mean \(\pi n\theta\). Divide the \(x\) axis into small cells. The count in each cell is independent with variance equal to its mean \(n\theta\,dx\), so a sum \(\sum h(x_i)\) has mean \(n\theta\int h\,dx\) and variance \(n\theta\int h^2dx\).

Both numerators have zero mean: the first is odd, and \(\int x\tanh x\,\mathrm{sech}\,x\,dx=\int\mathrm{sech}\,x\,dx=\pi\) by parts. The scatter of the denominator then matters only at higher order in \(1/n\theta\). For \(\gamma\), \(\int\tanh^2x\,\mathrm{sech}^2x\,dx=[\tfrac13\tanh^3x]=\tfrac23\).

For \(R\), the square has three terms. The last two are \(-2\int x\tanh x\,\mathrm{sech}^2x\,dx=-\int\mathrm{sech}^2x\,dx=-2\) and \(\int\mathrm{sech}^2x\,dx=2\), which cancel. By parts, the first is
\[
2\int_0^\infty x^2\tanh^2x\,\mathrm{sech}^2x\,dx=\frac43\int_0^\infty x(1-\tanh^3x)\,dx .
\]
Write \(1-\tanh^3x=(1-\tanh x)+\tanh x\,\mathrm{sech}^2x\). The second piece integrates to \(\tfrac12\). The first is
\[
\int_0^\infty\frac{2x\,dx}{e^{2x}+1}=\sum_{k\ge1}(-1)^{k+1}\frac{1}{2k^2}=\frac{\pi^2}{24}.
\]
The total is \(\tfrac43(\pi^2/24+\tfrac12)=\pi^2/18+\tfrac23\). Division by \((\pi n\theta)^2\), and by \(\Lambda^2\) for the error, gives the result. \(\blacksquare\)

By these formulas \(R\) scatters 1.35 times as much as \(\gamma\), but it enters the error divided by \(\Lambda\). For large \(\Lambda\) the exponent therefore scatters far more than the error of the relation.

### Worked example: threshold noise of a silicon MOSFET

Take a gate area of 100 µm², a 5 nm SiO\(_2\) gate oxide, \(f=10\) Hz and \(\tau_0=10^{-14}\) s, so that \(\Lambda=28.096\). One electron charge at the interface shifts the threshold by 0.2320 µV. With 1000 background fluctuators per eV and equal wells, the background is \(F_0=1000\times0.2320^2/4\approx13.46\) µV²/eV. A Gaussian peak of height \(2F_0\) and width \(w=0.1\) eV is added at 0.55 eV.

At 300 K, \(\theta=0.02585\) eV and \(E_\omega=0.02585\times28.096=0.7263\) eV (0.02669 hartree). The spectrum is \(S=0.0516\) µV²/Hz, or \(5.16\times10^{-14}\) V²/Hz. The temperature slope is \(-2.5265\), so
\[
\gamma_{DH}=1+\frac{-2.5265-1}{28.096}=0.8745 .
\]
The slope in frequency gives \(\gamma=0.8721\). The difference, 0.0024, is 1.9 percent of \(1-\gamma\), and it equals \(R/\Lambda=0.0679/28.096\).

The leading formula for \(R\) is less accurate here. At \(E_\omega\) the peak contributes \(0.423F_0\), so \(F=1.423F_0\), and \(\theta^2F''/F=0.0419\). The leading term is \(2.467\times0.0419=0.103\), half as large again as the true 0.0679. The fourth-derivative term adds \(-0.040\) to the numerator, and dividing by \(G/F=1.043\) gives 0.060. Higher orders matter because \(\theta/w=0.26\) is not very small. The same ratio \(G/F\) accounts for the recovered distribution: \(fS/\theta=19.96\) µV²/eV against the true 19.14.

| \(T\) (K) | \(E_\omega\) (eV) | \(\gamma\) | \(\gamma_{DH}\) |
|---|---|---|---|
| 150 | 0.363 | 1.0622 | 1.0630 |
| 200 | 0.484 | 1.0649 | 1.0640 |
| 250 | 0.605 | 0.9329 | 0.9313 |
| 300 | 0.726 | 0.8721 | 0.8745 |
| 350 | 0.847 | 0.9665 | 0.9685 |
| 400 | 0.968 | 0.9973 | 0.9976 |

The exponent exceeds 1 where \(F\) rises and is below 1 where it falls. The error is negative at 200 and 250 K, where \(E_\omega\) lies within \(w\) of the peak and \(F''<0\), and positive at the other four temperatures. At 400 K the error is tiny, but it is about 13 percent of \(1-\gamma\), which is itself nearly zero.

### What the basic model leaves out

The largest error over these six temperatures is 0.0024 in the basic model. Other effects change it as follows, one at a time.

- **Unequal wells.** With a flat distribution of \(\Delta\), the uncorrected relation errs by up to 0.037, close to \(1/\Lambda=0.036\). With \(b=1\) and \(\tau_0\) left uncorrected, the largest error is 0.0023.
- **Trap depth.** For \(\phi=3\) eV, \(m=0.4\) and \(D=0.5\) nm, \(2\kappa D=5.61\) and \(\mathrm{var}\,u=2.62\), slightly more than \(\pi^2/4\). With the mean of \(u\) absorbed in \(\tau_0\), and with the same threshold shift assumed for traps at all depths, the largest error becomes 0.0042. If the traps start at the interface, the mean of \(u\) is 2.8, so an effective \(\tau_0\) of \(10^{-14}\) s implies a prefactor of \(6\times10^{-16}\) s at the interface, much shorter than a lattice vibration. The figure therefore illustrates the effect of the spread and does not describe a particular oxide.
- **Attempt time.** Using a \(\tau_0\) ten times too long lowers \(\Lambda\) by 2.30 and magnifies \(\gamma_{DH}-1\) by 9 percent. The largest error becomes 0.0088. A \(\tau_0\) ten times too short shrinks \(\gamma_{DH}-1\) by 8 percent instead, and the largest error is then 0.012.
- **Quantum passage of the barrier.** Take as input the transmission \(1/(1+e^{-2\pi\epsilon/\Omega})\) of an inverted parabola, at energy \(\epsilon\) from its top. Its thermal average multiplies the rate by \((\Omega/2\theta)/\sin(\Omega/2\theta)\approx1+\Omega^2/24\theta^2\). To see this, put \(x=\pi\epsilon/\Omega\) in the average \(\theta^{-1}\int e^{-\epsilon/\theta}/(1+e^{-2\pi\epsilon/\Omega})\,d\epsilon\). It becomes \((\Omega/2\pi\theta)\int e^{ax}\,\mathrm{sech}\,x\,dx\) with \(a=1-\Omega/\pi\theta\), and the integral quoted at the start equals \(\pi/\cos(\pi/2-\Omega/2\theta)=\pi/\sin(\Omega/2\theta)\). For a parabola that extends downwards without limit, the average diverges at \(\theta=\Omega/2\pi\), which is 92 K for \(\Omega=0.05\) eV; a barrier of finite height keeps it finite. The leading factor raises the largest error to about 0.003. At 150 K it is 1.6 where the full expression gives 2.1, so this is a rough estimate at the cold end.
- **Finite number.** At 300 K, \(n\theta=25.85\) for the background alone. Proposition 4 gives a scatter of 0.051 in \(\gamma\) and 0.0025 in \(\gamma_{DH}-\gamma\). A sample of 2000 random sets of barriers gave 0.0505 and 0.0025. These values assume equal steps. If the variances \(A\) of the fluctuators differ, independently of their barriers, both values are multiplied by \(\sqrt{\langle A^2\rangle}/\langle A\rangle\), which is \(\sqrt6\approx2.4\) for exponentially distributed step heights.

### The model beside real devices

The oxide thickness and the temperatures near 300 K are ordinary for silicon MOSFETs, while 150 K calls for a cooled measurement. The probed barriers follow from the choice of \(\tau_0\), frequency and temperature. The density of fluctuators and the peak are round choices, since both depend on processing. Equal wells are an idealization: for traps that exchange carriers with the channel they would place every trap at the Fermi level, while a wide, even spread of trap levels about it is the case of Proposition 2, with \(b=1\). The attempt time is short: a vibrational quantum of 0.05 eV has a period of about \(8\times10^{-14}\) s, so \(\tau_0\) should be regarded as an effective parameter. Of the effects tried above for this 100 µm² device, a variance that depends on temperature gives the largest error when it is ignored. A change with temperature of the conversion from trapped charge to voltage enters through \(b\) if it is common to all fluctuators, and each unit of \(b\) moves \(\gamma_{DH}\) by 0.036 here. If trap occupation or gate bias changes with temperature, the relaxation times or the barriers can change as well, and \(b\) does not cover that part. In a device of 1 µm² with the same density there are 10 background fluctuators per eV, so \(n\theta=0.26\) at 300 K. Proposition 4 then no longer applies, and single Lorentzians can dominate. For random barriers at this density \(\gamma_{DH}-\gamma\) scatters by about 0.07, twice the error made by ignoring \(b=1\).

One volt across the oxide is a field of 2 MV/cm, below the breakdown field of roughly 10 MV/cm. It shifts a barrier by 0.02 eV if one electron charge moves 0.1 nm along the field on the way to the barrier top. If the field shifts both barriers of every fluctuator by the same amount, it only moves \(F\) along the energy axis, and the relation stays intact. A charge that ends up displaced along the field also gives initially equal wells an energy difference \(\Delta\). The variance then carries the factor \(\mathrm{sech}^2(\Delta/2\theta)\) found in Proposition 2, so \(b=(\Delta/\theta)\tanh(\Delta/2\theta)\). For \(\Delta=0.04\) eV at 300 K this is 1.0, and ignoring it makes \(\gamma_{DH}\) too large by about 0.036 when \(F\) is flat. The numerical output lists the remaining values.

## Calculated quantities

```
attempt time tau0 = 1.0e-14 s
frequency = 10 Hz
ln(omega tau0) = -28.096
gate area = 100 um^2
oxide thickness = 5.0 nm, permittivity ratio = 3.9
background density = 1.0e+09 per cm^2 per eV
background fluctuators in device = 1000 per eV
threshold step per charge = 0.2320 uV
background F0 = 13.455 uV^2/eV
peak: height 2.0 F0, centre 0.55 eV, width 0.1 eV
temperature probing the peak = 227.2 K
kB T at 300 K = 0.02585 eV
E_w at 300 K = 0.7263 eV = 0.02669 hartree
T[K] E_w[eV] S[uV^2/Hz] fS/kT[uV^2/eV] F(E_w)[uV^2/eV]
150 0.3632 0.02376 18.384 18.153
200 0.4842 0.05979 34.693 35.129
250 0.6053 0.07692 35.705 36.552
300 0.7263 0.05160 19.961 19.140
350 0.8474 0.04261 14.127 13.778
400 0.9684 0.04651 13.495 13.459
T[K] gamma dlnS/dlnT gamma_DH gamma_DH-gamma R
150 1.0622 2.7713 1.0630 0.00086 0.0242
200 1.0649 2.7992 1.0640 -0.00086 -0.0242
250 0.9329 -0.9301 0.9313 -0.00156 -0.0438
300 0.8721 -2.5265 0.8745 0.00242 0.0679
350 0.9665 0.1145 0.9685 0.00195 0.0547
400 0.9973 0.9325 0.9976 0.00035 0.0097
Largest |gamma_DH - gamma| over the six temperatures:
  basic model = 0.00242
  asymmetric wells, b = 0 used = 0.03720
  asymmetric wells, b = 1 used = 0.00228
  trap-depth spread = 0.00419
  Wigner factor in the rate = 0.00305
  tau0 taken ten times too long = 0.00879
tunnel barrier = 3.0 eV, mass = 0.4 electron masses
depth range = 0.5 nm, full spread of ln tau0 = 5.612
variance of ln tau0 = 2.625
vibrational quantum = 0.05 eV, crossover = 92.3 K
scatter of gamma, flat F, 300 K: formula = 0.0511
scatter of gamma, flat F, 300 K: sampled = 0.0505
scatter of gamma_DH-gamma: formula = 0.00246
scatter of gamma_DH-gamma: sampled = 0.00249
oxide field at 1 V = 2.0 MV/cm
barrier shift for 0.1 nm charge motion = 0.020 eV
```
